# Choosing absolute Coulomb phases for an electron scattered by a screened ion

A calculation with continuum orbitals around a positive ion has to decide which phase to store: a value reduced modulo $\pi$, or an absolute phase continuous from the origin. At one energy the choice does not affect the scattering amplitude. It matters when phases are interpolated in energy and the removed multiple of $\pi$ changes between the points.

In the model ion treated below, the reduced p-wave phase is $-1.541$ rad at wave number $k=1$ and $0.935$ rad at $k=2$. Their midpoint is $-0.303$ rad. The absolute phases are $7.883$ and $7.218$ rad, with midpoint $7.551$ rad, which reduces to $1.267$ rad. The two midpoints differ by $\pi/2$, so at the midpoint interpolation of the reduced values would exchange $\sin^2\delta$ and $\cos^2\delta$. The absolute phase solves a differential equation, derived below, whose coefficients and starting law vary continuously with $k$. It is therefore continuous in energy, while the reduced value jumps by $\pi$ when the branch changes. For interpolation, choose the absolute short-range phase and keep the Coulomb phase separate. The p-wave phase computed at $k=1.5$ is $7.540$ rad, close to the absolute midpoint. The absolute branch removes only the artificial jump. Where the phase bends quickly with energy the grid must still resolve it: the f wave at $k=1.5$ is $0.560$ rad, while the midpoint of its absolute values at $k=1$ and $k=2$ is $0.755$ rad.

## What the phase refers to

Hartree atomic units are used. An electron of energy $E=k^2/2>0$ moves in a real, local, static potential

$$V(r)=-\frac zr+U(r),\qquad z>0,$$

where $z$ is the charge seen at large distance. Away from the origin $U$ is integrable; near it $U\simeq-N/r$. The radial function $u$ obeys

$$u''+\left[k^2+\frac{2z}{r}-\frac{l(l+1)}{r^2}-2U\right]u=0 .$$

Primes are derivatives with respect to $r$. Put $\eta=-z/k$ and $\rho=kr$. For $U=0$, two real solutions are the Coulomb functions $F_l$ and $G_l$, written $F$ and $G$. At large $r$ they tend to $\sin\Theta$ and $\cos\Theta$, with

$$\Theta=\rho-\eta\ln2\rho-\frac{l\pi}{2}+\sigma_l,\qquad \sigma_l=\arg\Gamma(l+1+i\eta).$$

Their Wronskian is constant, and its asymptotic value gives $F'G-FG'=k$. The short-range phase $\delta_l$ is defined by $u\to A\sin(\Theta+\delta_l)$. Since scattering depends on $e^{2i(\sigma_l+\delta_l)}$, adding $\pi$ to $\delta_l$ changes no amplitude at fixed energy.

## The variable-phase equation

Write $u=aF+bG$ with $r$-dependent coefficients. Two functions now represent one, so a condition may be imposed:

$$a'F+b'G=0 .$$

Then $u'=aF'+bG'$. Differentiate again and insert the radial equation. The terms containing $F''$ and $G''$ cancel the Coulomb and centrifugal terms, leaving

$$a'F'+b'G'=2Uu .$$

Multiply this by $G$ and subtract $G'$ times the condition; then repeat with $F$ and $F'$. The Wronskian gives

$$a'=\frac{2U}{k}uG,\qquad b'=-\frac{2U}{k}uF .$$

Set $a=A\cos\delta$ and $b=A\sin\delta$. The amplitude $A$ cannot vanish, because $u$ and $u'$ would then vanish together. Hence

$$\delta'=\frac{ab'-ba'}{A^2}=-\frac{2U}{k}\frac{u(aF+bG)}{A^2},$$

$$\boxed{\;\delta'=-\frac{2U}{k}\,(F\cos\delta+G\sin\delta)^2\;}$$

Attraction raises the phase and repulsion lowers it. For weak $U$, setting $\delta=0$ on the right gives the first-order result $\delta_l\simeq-(2/k)\int_0^\infty UF^2\,dr$.

## Starting at the origin

Near the origin $F\simeq C_l\rho^{l+1}$, where

$$C_0^2=\frac{2\pi\eta}{e^{2\pi\eta}-1},\qquad C_l=C_{l-1}\frac{\sqrt{l^2+\eta^2}}{l(2l+1)} .$$

If $G\simeq D\rho^{-l}$, the Wronskian is $kC_lD(2l+1)=k$, so $D=1/[(2l+1)C_l]$.

For the regular solution $G\sin\delta$ is small compared with $F$. With $U\simeq-N/r$,

$$\delta'\simeq\frac{2N}{kr}C_l^2(kr)^{2l+2},\qquad
\delta\simeq\frac{N C_l^2k^{2l+1}}{l+1}\,r^{2l+2}.$$

This is consistent: $G\delta/F$ is proportional to $r$.

The condition $\delta(0)=0$ alone would not select this solution. An irregular solution has $u\simeq bG$ with finite $b$, and $a'\simeq-2NbG^2/(kr)$. Thus $a$ diverges as $r^{-2l}$ for $l>0$ and logarithmically for $l=0$. Its $\delta=\arctan(b/a)$ also tends to zero, but more slowly. The required condition is $\delta/r^{2l+1}\to0$, on the branch that starts at zero.

## Resolving phase jumps

Behind a centrifugal barrier $G$ is much larger than $F$, and $\delta$ can rise by nearly $\pi$ in a very short interval. A balanced angle $\theta$ removes this disparity:

$$\tan\theta=\lambda\tan\delta,\qquad
\lambda=1+\frac{1}{(2l+1)C_l^2\rho^{2l+1}} .$$

Since $\lambda>0$, the two angles can be kept in the same quadrant and pass each multiple of $\pi/2$ together. Differentiation gives

$$\frac{\theta'}{\cos^2\theta}=\lambda'\tan\delta+\lambda\frac{\delta'}{\cos^2\delta}.$$

Here $\tan\delta=\tan\theta/\lambda$, and the phase equation gives $\delta'/\cos^2\delta=-(2U/k)(F+G\tan\delta)^2$. Multiplication by $\cos^2\theta$ yields

$$\theta'=\frac{\lambda'}{2\lambda}\sin2\theta-\frac{2U}{k}
\left(\sqrt\lambda\,F\cos\theta+\frac{G}{\sqrt\lambda}\sin\theta\right)^2 .$$

At small $r$, both $\sqrt\lambda F$ and $G/\sqrt\lambda$ approach $\sqrt{\rho/(2l+1)}$. For small $\theta$ the equation becomes

$$\theta'\simeq-\frac{2l+1}{r}\theta+\frac{2N}{2l+1},\qquad
\theta\simeq\frac{Nr}{(l+1)(2l+1)} .$$

A small error in this starting value decays as $r^{-(2l+1)}$ in $\theta$ within this region. At the end, recover the phase without losing its branch:

$$n=\operatorname{round}(\theta/\pi),\qquad
\delta=n\pi+\arctan\frac{\tan(\theta-n\pi)}{\lambda}.$$

To see how sharp a jump is, differentiate $\cot\delta=\lambda\cot\theta$. At $\delta=\theta=\pi/2$ the term in $\lambda'$ vanishes and $\delta'=\lambda\theta'$. There $a=0$, so $u$ and $G$ have the same logarithmic derivative.

## Why the multiple of $\pi$ is absolute

Let $\varphi$ be the continuous angle of $G+iF$, starting from zero. Its derivative is

$$\varphi'=\frac{F'G-FG'}{F^2+G^2}=\frac{k}{F^2+G^2}>0,$$

and the wave is $u=A\sqrt{F^2+G^2}\,\sin(\varphi+\delta)$. At a node of $u$ the phase equation gives $\delta'=0$, so $(\varphi+\delta)'=\varphi'>0$. The total angle therefore crosses a multiple of $\pi$ upward and cannot cross it back. It starts just above zero, because $\varphi\propto r^{2l+1}$ exceeds $|\delta|\propto r^{2l+2}$ near the origin. If no node falls at $R$,

$$\text{nodes of }u\text{ in }(0,R)=\left\lfloor\frac{\varphi(R)+\delta(R)}{\pi}\right\rfloor .$$

This holds for either sign of $U$. It also gives a practical remedy when a program returns a reduced phase: count nodes and restore the branch. The difference between the node counts of $u$ and $F$ is not enough by itself, since $\varphi$ and $\delta$ both have fractional parts. For example, the f wave at $k=2$ has 9 nodes against 8 for $F$ within 15 bohr, although $\delta/\pi=0.436$.

## Generating the reference functions

With $x=\ln r$ and $F=r^pf$, one has $r^2F''=r^p[f_{xx}+(2p-1)f_x+p(p-1)f]$. Both $p=l+1$ and $p=-l$ cancel the centrifugal term. Thus $F=r^{l+1}f$ and $G=r^{-l}g$ satisfy

$$f_{xx}+(2l+1)f_x+(k^2r^2+2zr)f=0,$$
$$g_{xx}-(2l+1)g_x+(k^2r^2+2zr)g=0 .$$

Near the origin the unwanted part of $f$ varies as $r^{-(2l+1)}$ and that of $g$ as $r^{2l+1}$. Integrate $f$ outward and $g$ inward, so that these parts decay. The inward integration can start from

$$G+iF=e^{i\Theta}(-2i\rho)^q\,\mathcal U(q,2l+2,-2i\rho),\qquad q=l+1+i\eta,$$

where $\mathcal U$ is the confluent hypergeometric function that behaves as $y^{-q}$ for large argument $y$. This gives the required limit $e^{i\Theta}$. The Wronskian, now $(2l+1)fg+f_xg-fg_x=k$, checks the product of their normalizations and the constancy of the integration. It is unchanged if a multiple of one function is added to the other, so the outward $F$ is also compared with the hypergeometric value at the outer radius.

## Reading a worked case

Take $U=-Ne^{-\alpha r}/r$ with round parameters $z=1$, $N=29$ and $\alpha=2$ per bohr. The nuclear charge is $z+N=30$. The absolute short-range phases, in radians, are:

| $l$ | $k=0.1$ | $k=1$ | $k=2$ |
|---|---:|---:|---:|
| 0 | 9.634 | 9.335 | 8.750 |
| 1 | 8.352 | 7.883 | 7.218 |
| 2 | 4.292 | 5.159 | 4.950 |
| 3 | 0.004 | 0.142 | 1.369 |

The energies are 0.005, 0.5 and 2 hartree, or 0.136, 13.6 and 54.4 eV. For the s wave at $k=1$, $\sigma_0=0.302$ rad, so the total phase is $0.30164+9.33482\simeq9.636$ rad. Subtracting $3\pi$ gives the equivalent value $0.212$ rad.

The d-wave phase first rises and then falls between the tabulated energies. An attractive $U$ makes $\delta(r)$ increase with radius, but imposes no such rule on energy. The small f-wave phase at the lower energies fits the barrier: near its top, at $r=1.2$ bohr, $6/r^2-(1+29e^{-2r})/r\simeq1.14$ hartree, which lies above 0.5 and below 2 hartree.

The d wave at $k=0.1$ shows why balancing is useful. Its phase reaches $\pi/2$ at $r=0.37925$ bohr. There

$$C_2^2k^5\simeq\frac{2\pi(1.01)(1.04)}{900}=0.00733,\qquad
\lambda\simeq1+\frac{1}{5(0.00733)(0.37925)^5}\simeq3.48\times10^3 .$$

The factor $1-e^{-2\pi z/k}$ in $C_0^2$ has been set to one. The plain phase goes from $0.1\pi$ to $0.9\pi$ between 0.37914 and 0.37936 bohr, a width of 0.00022 bohr. The balanced angle takes from 0.137 to 0.607 bohr.

With $\theta'=8.053$ rad/bohr, the predicted plain slope is $3477.26\times8.053\simeq28{,}002$ rad/bohr. The measured value, 27,898, is 0.4% lower because it is a finite difference over $\pm10^{-5}$ in $\ln r$. Near the jump, $\delta-\pi/2\simeq\arctan[\lambda(\theta-\pi/2)]$. The argument at the ends of the difference is $y=28{,}002\times0.37925\times10^{-5}=0.106$, and $\arctan y/y\simeq1-y^2/3$ accounts for the reduction.

From the same starting radius and with the same tolerances, the plain equation needed 3455 evaluations of its right-hand side and the balanced equation 905. For this jump, the balanced form is the economical choice.

Direct solution of the radial equation, with the branch restored by node counting, was tested to agree within $10^{-6}$ rad; the largest difference found was $3.1\times10^{-9}$ rad. These figures measure numerical error within the model. A repulsive core with $N=-5$ passed the same test and gave $-1.556$ rad for $l=0$, $k=1$.

A separate check uses the bound levels $E_n=-z^2/(2\nu^2)$, with $n$ equal to the number of nodes plus $l+1$. Near threshold $\delta_l/\pi$ should continue the quantum defect $n-\nu$. This known relation is not derived here, and no earlier step uses it. Continued to 0.005 hartree, the s, p and d defects are 3.067, 2.658 and 1.366, equal to $\delta_l/\pi$ at this precision. The agreement includes the integer parts.

## Setting the inner and outer radii

The starting radius can be judged from two solutions of the same radial equation. Their Wronskian is constant:

$$u_1'u_2-u_1u_2'=kA_1A_2\sin(\delta_2-\delta_1).$$

For a small starting error $\Delta\delta(r_0)$ it follows that

$$\Delta\delta(\infty)\simeq\Delta\delta(r_0)\frac{A(r_0)^2}{A(\infty)^2}.$$

Starting the s wave at $r_0=10^{-5}$ bohr with $\theta=0$ omits an initial phase of about $1.8\times10^{-8}$ rad when $k=1$. The final phase changed by $5.3\times10^{-7}$ rad, so the amplitude factor is about 29. The inner error is therefore not simply the omitted phase. At small $r_0$ it scales as $r_0^{2l+2}$: halving the radius reduces the s-wave error by four. Using the linear starting law for $\theta$ removes this leading error.

At the outer radius $R$, the phase equation gives a strict bound,

$$|\delta(\infty)-\delta(R)|\le\frac2k\int_R^\infty |U|(F^2+G^2)\,dr .$$

For an estimate in the oscillatory region, take $F^2+G^2\simeq1$. With $R=12$ bohr and $k=1$, the exponential core leaves at most about $2N e^{-\alpha R}/(k\alpha R)\simeq9\times10^{-11}$ rad in this approximation.

A polarization tail $U=-\beta/(2r^4)$ requires a different choice. The same estimate bounds the omitted phase by $\beta/(3kR^3)$. For $\beta=10$, $k=1$ and a phase tolerance of $10^{-4}$ rad, the bound is met at $R\simeq32$ bohr. Since the squared sine in $\delta'$ averages to one half, the omitted phase itself is near $\beta/(6kR^3)$, which reaches the tolerance at about 26 bohr. An outer radius chosen for an exponentially screened core should not be reused when such a tail is added.

The asymptotic charge must be set correctly. If a term $-\Delta z/r$ remains in $U$, the squared sine in $\delta'$ averages to one half, and at large $r$

$$\delta(r)\simeq\frac{\Delta z}{k}\ln r+\text{constant}.$$

No short-range phase then exists. A phase that drifts logarithmically as $R$ grows calls for a corrected reference charge, since a larger box will not make it converge.

## When this setting is insufficient

The single-phase equation assumes a local potential and one open channel. Nonlocal exchange makes the source at one radius depend on $u$ elsewhere, so $\delta(r)$ no longer obeys this closed first-order equation. Inelastic scattering requires coupled channels. The worked model also omits core polarization and relativity. For those problems, first choose a scattering method that contains the missing coupling; a finer radial grid does not supply it.

Within the local model, use Coulomb references with the true asymptotic charge, the balanced equation where $\lambda$ is large, and absolute phases for interpolation in energy. Reduced phases suffice when amplitudes are needed separately at each calculated energy. The numerical output lists the phases, node counts and checks.

## Numbers as computed

```
ion charge z = 1, core strength N = 29, alpha = 2.0 1/bohr
start radius 1e-05, end of phase run 12, direct matching 15 bohr
sigma, delta, principal value in rad; nodes counted to 15 bohr
k = 0.1 1/bohr, E = 0.005 hartree = 0.136 eV
 l=0 sigma=-13.80291 delta=  9.63372 delta/pi= 3.06651 principal= 0.20894 nodes u,F=6,3
 l=1 sigma=-15.27404 delta=  8.35185 delta/pi= 2.65848 principal=-1.07293 nodes u,F=5,2
 l=2 sigma=-16.64744 delta=  4.29250 delta/pi= 1.36634 principal= 1.15090 nodes u,F=3,1
 l=3 sigma=-17.92678 delta=  0.00368 delta/pi= 0.00117 principal= 0.00368 nodes u,F=1,1
k = 1.0 1/bohr, E = 0.500 hartree = 13.606 eV
 l=0 sigma=  0.30164 delta=  9.33482 delta/pi= 2.97136 principal=-0.08996 nodes u,F=8,5
 l=1 sigma= -0.48376 delta=  7.88345 delta/pi= 2.50938 principal=-1.54132 nodes u,F=7,5
 l=2 sigma= -0.94741 delta=  5.15913 delta/pi= 1.64220 principal=-1.12406 nodes u,F=6,4
 l=3 sigma= -1.26916 delta=  0.14175 delta/pi= 0.04512 principal= 0.14175 nodes u,F=4,4
k = 2.0 1/bohr, E = 2.000 hartree = 54.423 eV
 l=0 sigma=  0.24406 delta=  8.74963 delta/pi= 2.78509 principal=-0.67515 nodes u,F=13,10
 l=1 sigma= -0.21959 delta=  7.21774 delta/pi= 2.29748 principal= 0.93455 nodes u,F=11,9
 l=2 sigma= -0.46457 delta=  4.94978 delta/pi= 1.57556 principal=-1.33340 nodes u,F=10,9
 l=3 sigma= -0.62972 delta=  1.36903 delta/pi= 0.43578 principal= 1.36903 nodes u,F=9,8
largest difference from direct solution: 3.1e-09 rad
repulsive core N = -5, l=0, k=1: delta = -1.55555 rad
origin l=0, k=1, r=1e-04 bohr: delta=1.8321e-06, law=1.8255e-06 rad
origin l=1, k=1, r=1e-04 bohr: delta=2.0295e-15, law=2.0284e-15 rad
origin l=2, k=1, r=1e-04 bohr: delta=6.7619e-25, law=6.7612e-25 rad
start with theta=0 instead, l=0, k=1: change 5.3e-07 rad
d-wave jump, k=0.1: delta = pi/2 at r = 0.37925 bohr, lam = 3477.26
 slopes there: delta' = 27897.915, theta' = 8.0530 rad/bohr
 delta = 0.1 pi at 0.37914 and 0.9 pi at 0.37936 bohr
 theta = 0.1 pi at 0.13651 and 0.9 pi at 0.60709 bohr
 right-hand sides from r = 0.05 bohr: plain 3455, balanced 905
 r=0.2 bohr: theta=0.51659, delta=0.000007 rad
 r=0.5 bohr: theta=2.41413, delta=3.140574 rad
 r=1.0 bohr: theta=3.41381, delta=3.151465 rad
 r=2.0 bohr: theta=4.04557, delta=3.742795 rad
 r=5.0 bohr: theta=4.29559, delta=4.292365 rad
l=0: defect continued to E=0.005 hartree 3.06651, delta/pi 3.06651
l=1: defect continued to E=0.005 hartree 2.65847, delta/pi 2.65848
l=2: defect continued to E=0.005 hartree 1.36621, delta/pi 1.36634
```
